**Self-trapping of an oxide carrier: relaxation against delocalization**

The program examines the estimate that a compact polaron forms when $E_{\rm rel}>D$, where $E_{\rm rel}$ is the net lattice relaxation energy of a one-site carrier and $D$ is the distance from the site level to the band edge. It asserts the band edges of the simple cubic and fcc lattices, and compares self-consistent trapping thresholds with the formula $[1+\sqrt{1-2/z}]/2$ for $z$ neighbours. It also asserts that the dielectric formula for $E_{\rm rel}$ agrees with a real-space field integral, and that the tail formula holds at one tenth of the example's hopping. The second-order phonon sum is tested by exact diagonalization of a four-site ring, and the lattice dressing by its Fröhlich limit. Further assertions cover the relaxation energy of a quantum oscillator, the high-temperature band free energy and the bare criterion for the example. For rough ceria parameters the output gives $E_{\rm rel}=0.735$ eV, $D=0.240$ eV and a corrected balance of 0.181 eV. With the polaron radius set to the Ce–O distance, the bare margin remains positive at 0.191 eV, but the balance without the tail is −0.063 eV. This negative value does not rule out trapping, because the omitted tail and the tunnelling of the carrier together with its distortion contribute energies of similar size.

## Program and output

```python
"""Does an oxide carrier self-trap?  Result under test: a compact polaron wins
when E_rel > D.  E_rel = net lattice relaxation energy of a one-site carrier,
D = on-site energy minus lower band edge (equals half the bandwidth W only
for a symmetric band).  t = hopping, z = number of neighbours, R_ij = lattice
relaxation kernel, C = Coulomb constant times (1/eps_inf - 1/eps_static),
q_D = radius of the sphere with the volume of the Brillouin zone.
Example: electron in the regime of CeO2 (rough inputs), fcc cerium lattice.
"""
import itertools
import numpy as np
from scipy import constants as sc
from scipy.integrate import cumulative_trapezoid, trapezoid
from scipy.linalg import eigh
from scipy.optimize import brentq
from scipy.special import sici


def periodic_adjacency(half_offsets, size):
    """Neighbour matrix of a periodic lattice in primitive coordinates."""
    adjacency = np.zeros((size**3, size**3))
    for cell in itertools.product(range(size), repeat=3):
        row = np.ravel_multi_index(cell, (size,) * 3)
        for offset in half_offsets:
            for sign in (1, -1):
                other = tuple((np.array(cell) + sign * np.array(offset)) % size)
                adjacency[row, np.ravel_multi_index(other, (size,) * 3)] = 1
    return adjacency


def trapped_energy(adjacency, kernel, hopping, start):
    """Self-consistent static-lattice energy, started from one site."""
    density = np.zeros(len(adjacency))
    density[start] = 1.0
    for _ in range(300):
        hamiltonian = -hopping * adjacency - 2 * np.diag(kernel @ density)
        level, vector = eigh(hamiltonian, subset_by_index=[0, 0])
        new_density = vector[:, 0]**2
        change = np.max(np.abs(new_density - density))
        density = new_density
        if change < 1e-11:
            break
    assert change < 1e-9, "self-consistency not reached"
    # energy functional evaluated directly with the final wave function
    kinetic = -hopping * vector[:, 0] @ adjacency @ vector[:, 0]
    return kinetic - density @ kernel @ density, density[start]


# ---------- band edges and the adiabatic threshold on two lattices ----------
cubic_offsets = [(1, 0, 0), (0, 1, 0), (0, 0, 1)]
fcc_offsets = cubic_offsets + [(1, -1, 0), (1, 0, -1), (0, 1, -1)]
thresholds = {}
bands = {}
for name, offsets in (("simple cubic", cubic_offsets), ("fcc", fcc_offsets)):
    adjacency = periodic_adjacency(offsets, 6)
    neighbours = 2 * len(offsets)
    bands[name] = np.linalg.eigvalsh(-adjacency)

    def excess(ratio):
        kernel = ratio * neighbours * np.eye(len(adjacency))
        energy, weight = trapped_energy(adjacency, kernel, 1.0, 0)
        assert weight > 0.7, "state is not compact"
        return energy + neighbours

    numerical = brentq(excess, 0.88, 1.05, xtol=1e-5)
    predicted = (1 + np.sqrt(1 - 2 / neighbours)) / 2
    assert abs(numerical - predicted) < 0.02   # higher orders in t omitted
    thresholds[name] = (numerical, predicted)
assert np.allclose(bands["simple cubic"][[0, -1]], [-6, 6])
assert np.allclose(bands["fcc"][[0, -1]], [-12, 4])

# ---------- example inputs: rough values in the regime of CeO2 ----------
lattice_constant = 0.541      # nm
eps_inf, eps_static = 5.5, 24.0
phonon = 0.07                 # eV
hop = 0.02                    # eV
temperature = 1000.0          # K
spacing = lattice_constant / np.sqrt(2)
site_volume = lattice_constant**3 / 4
coulomb = sc.e / (4 * np.pi * sc.epsilon_0) * 1e9   # eV nm
C = coulomb * (1 / eps_inf - 1 / eps_static)
q_D = (6 * np.pi**2 / site_volume)**(1 / 3)
E_rel = C * q_D / np.pi
radius = np.pi / (2 * q_D)
D = -bands["fcc"][0] * hop
W = (bands["fcc"][-1] - bands["fcc"][0]) * hop

# Relaxation energy from the real-space field of the band-limited charge.
x = np.linspace(1e-3, 2000, 200001)
charge = cumulative_trapezoid(2 / np.pi * (np.sin(x) / x - np.cos(x)), x,
                              initial=0)
field_integral = trapezoid(charge**2 / x**2, x) + (1 + 2 / np.pi**2) / x[-1]
E_field = 0.5 * C * q_D * field_integral
assert abs(E_field / E_rel - 1) < 2e-3   # finite grid and averaged far tail

# ---------- tail of the trapped state with the long-range kernel ----------
points = np.array([p for p in itertools.product(range(-5, 6), repeat=3)
                   if sum(p) % 2 == 0 and np.linalg.norm(p) < 4.67])
distance = np.linalg.norm(points[:, None] - points[None], axis=2)
cluster_adjacency = (np.abs(distance - np.sqrt(2)) < 1e-6).astype(float)
distance_nm = distance * lattice_constant / 2
safe_distance = np.where(distance_nm > 0, distance_nm, 1.0)
kernel = C * sici(q_D * safe_distance)[0] / (np.pi * safe_distance)
np.fill_diagonal(kernel, E_rel)
centre = int(np.argmin(np.linalg.norm(points, axis=1)))
R_1 = C * sici(q_D * spacing)[0] / (np.pi * spacing)


def tail_formula(hopping):
    return 12 * hopping**2 / (2 * (E_rel - R_1))


small_energy, _ = trapped_energy(cluster_adjacency, kernel, hop / 10, centre)
assert abs((-small_energy - E_rel) / tail_formula(hop / 10) - 1) < 0.02
full_energy, centre_weight = trapped_energy(cluster_adjacency, kernel, hop,
                                            centre)
tail = -full_energy - E_rel


# ---------- phonon dressing of the band carrier ----------
def dressing(hopping, cutoff):
    """Second-order lowering (eV) of the fcc band edge, spherical cutoff."""
    u, wu = np.polynomial.legendre.leggauss(80)
    u, wu = (u + 1) / 2, wu / 2
    mu, wmu = np.polynomial.legendre.leggauss(24)
    phi = 2 * np.pi * (np.arange(32) + 0.5) / 32
    q = (cutoff * u**3)[:, None, None]
    sine = np.sqrt(1 - mu**2)[None, :, None]
    cx = np.cos(q * sine * np.cos(phi) * lattice_constant / 2)
    cy = np.cos(q * sine * np.sin(phi) * lattice_constant / 2)
    cz = np.cos(q * mu[None, :, None] * lattice_constant / 2)
    rise = hopping * (12 - 4 * (cx * cy + cy * cz + cz * cx))
    average = np.einsum("ijk,j->i", phonon / (phonon + rise), wmu) / (2 * 32)
    return C / np.pi * np.sum(wu * 3 * cutoff * u**2 * average)


def frohlich(hopping):
    """Band mass (kg) and Frohlich coupling constant, worked in SI units."""
    mass = sc.hbar**2 / (4 * hopping * sc.e * (spacing * 1e-9)**2)
    strength = C * 1e-9 * sc.e / sc.hbar
    return mass, strength * np.sqrt(mass / (2 * phonon * sc.e))


wide_hop = 200.0   # deliberately extreme, to reach the continuum limit
assert abs(dressing(wide_hop, q_D) / (frohlich(wide_hop)[1] * phonon) - 1) < 0.01

# Exact diagonalization of a four-site ring with quantum phonons.
ring_hop, omega, g = 0.7, 1.0, 0.05
occupations = [n for n in itertools.product(range(4), repeat=4) if sum(n) <= 3]
index = {(s, n): i for i, (s, n) in
         enumerate(itertools.product(range(4), occupations))}
ring = np.zeros((len(index), len(index)))
for (site, n), i in index.items():
    ring[i, i] = omega * sum(n)
    for step in (1, -1):
        ring[index[((site + step) % 4, n)], i] -= ring_hop
    raised = list(n)
    raised[site] += 1
    if (site, tuple(raised)) in index:
        j = index[(site, tuple(raised))]
        ring[i, j] = ring[j, i] = g * np.sqrt(raised[site])
exact_shift = np.linalg.eigvalsh(ring)[0] + 2 * ring_hop
momenta = 2 * np.pi * np.arange(4) / 4
sum_shift = -g**2 / 4 * np.sum(
    1 / (omega + 2 * ring_hop * (1 - np.cos(momenta))))
assert abs(exact_shift / sum_shift - 1) < 0.01   # fourth order in g omitted

# The static relaxation energy g^2/omega survives quantization of the lattice.
ladder = np.diag(np.sqrt(np.arange(1, 60)), 1)
oscillator = omega * ladder.T @ ladder + 1.5 * (ladder + ladder.T)
assert abs(np.linalg.eigvalsh(oscillator)[0] + 1.5**2 / omega) < 1e-8


# ---------- temperature of use: ideal band, thermal lattice disorder omitted ----------
def band_free_gain(kT):
    return kT * np.log(np.mean(np.exp(-hop * bands["fcc"] / kT)))


kT = sc.k * temperature / sc.e
assert abs(band_free_gain(10 * kT) / (12 * hop**2 / (20 * kT)) - 1) < 0.05
thermal_gain = band_free_gain(kT)

# ---------- balances ----------
dress = dressing(hop, q_D)
balance = E_rel + tail - D - dress
mass, alpha = frohlich(hop)
wide_radius = lattice_constant * np.sqrt(3) / 4
E_wide = C / (2 * wide_radius)
dress_wide = dressing(hop, np.pi / (2 * wide_radius))
assert E_rel > D

print("Inputs: rough values in the regime of CeO2")
print(f"lattice constant             {lattice_constant:.3f} nm")
print(f"eps_inf, eps_static          {eps_inf:.1f}, {eps_static:.1f}")
print(f"phonon energy                {phonon:.3f} eV")
print(f"hopping t                    {hop:.3f} eV")
print(f"temperature, kT              {temperature:.0f} K, {kT:.4f} eV")
print("Relaxation energy")
print(f"Ce-Ce spacing                {spacing:.4f} nm")
print(f"volume per Ce site           {site_volume:.5f} nm^3")
print(f"e^2/(4 pi vacuum permitt.)   {coulomb:.4f} eV nm")
print(f"1/eps_inf - 1/eps_static     {1/eps_inf - 1/eps_static:.4f}")
print(f"C                            {C:.4f} eV nm")
print(f"q_D                          {q_D:.3f} 1/nm")
print(f"polaron radius r_p           {radius:.4f} nm")
print(f"E_rel, formula               {E_rel:.4f} eV")
print(f"E_rel, field integral        {E_field:.4f} eV")
print("Band and bare criterion")
print(f"bandwidth W                  {W:.3f} eV")
print(f"half bandwidth W/2           {W/2:.3f} eV")
print(f"delocalization energy D      {D:.3f} eV")
print(f"D if t had opposite sign     {bands['fcc'][-1]*hop:.3f} eV")
print(f"margin E_rel - D             {E_rel - D:.3f} eV")
print(f"margin E_rel - W/2           {E_rel - W/2:.3f} eV")
print(f"critical hopping E_rel/12    {E_rel/12:.4f} eV")
print("Threshold E_rel/D, local coupling (numerical, formula)")
for name, (numerical, predicted) in thresholds.items():
    print(f"{name:28s} {numerical:.4f}, {predicted:.4f}")
print("Neglected effects")
print(f"neighbour kernel R_1         {R_1:.4f} eV")
print(f"tail gain, formula           {tail_formula(hop):.4f} eV")
print(f"tail gain, self-consistent   {tail:.4f} eV")
print(f"weight on central site       {centre_weight:.4f}")
print(f"band mass / electron mass    {mass/sc.m_e:.2f}")
print(f"Frohlich alpha               {alpha:.2f}")
print(f"alpha * phonon energy        {alpha*phonon:.3f} eV")
print(f"band dressing, lattice       {dress:.3f} eV")
print(f"corrected balance            {balance:.3f} eV")
print(f"phonon energy / D            {phonon/D:.3f}")
print(f"free-energy gain, ideal band {thermal_gain:.4f} eV")
print(f"E_rel minus that gain        {E_rel - thermal_gain:.3f} eV")
print("Larger radius: Ce-O distance")
print(f"radius                       {wide_radius:.4f} nm")
print(f"E_rel                        {E_wide:.3f} eV")
print(f"margin E_rel - D             {E_wide - D:.3f} eV")
print(f"band dressing                {dress_wide:.3f} eV")
print(f"balance without tail         {E_wide - D - dress_wide:.3f} eV")
print("no test failed")
```

Printed output:

```
Inputs: rough values in the regime of CeO2
lattice constant             0.541 nm
eps_inf, eps_static          5.5, 24.0
phonon energy                0.070 eV
hopping t                    0.020 eV
temperature, kT              1000 K, 0.0862 eV
Relaxation energy
Ce-Ce spacing                0.3825 nm
volume per Ce site           0.03959 nm^3
e^2/(4 pi vacuum permitt.)   1.4400 eV nm
1/eps_inf - 1/eps_static     0.1402
C                            0.2018 eV nm
q_D                          11.437 1/nm
polaron radius r_p           0.1373 nm
E_rel, formula               0.7347 eV
E_rel, field integral        0.7347 eV
Band and bare criterion
bandwidth W                  0.320 eV
half bandwidth W/2           0.160 eV
delocalization energy D      0.240 eV
D if t had opposite sign     0.080 eV
margin E_rel - D             0.495 eV
margin E_rel - W/2           0.575 eV
critical hopping E_rel/12    0.0612 eV
Threshold E_rel/D, local coupling (numerical, formula)
simple cubic                 0.9012, 0.9082
fcc                          0.9442, 0.9564
Neglected effects
neighbour kernel R_1         0.2823 eV
tail gain, formula           0.0053 eV
tail gain, self-consistent   0.0058 eV
weight on central site       0.9928
band mass / electron mass    6.51
Frohlich alpha               4.98
alpha * phonon energy        0.349 eV
band dressing, lattice       0.320 eV
corrected balance            0.181 eV
phonon energy / D            0.292
free-energy gain, ideal band 0.0364 eV
E_rel minus that gain        0.698 eV
Larger radius: Ce-O distance
radius                       0.2343 nm
E_rel                        0.431 eV
margin E_rel - D             0.191 eV
band dressing                0.253 eV
balance without tail         -0.063 eV
no test failed
```
